\section*{Barrier crossing under impulsive collisions: from rare to frequent}

A particle of mass $m$ moves on a line in a potential $V(x)$ and is struck at random times. The aim is its escape rate $k$ as a function of the collision rate $\gamma$. Cover the text below each question until you have an answer.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The well bottom has $V=0$ and angular frequency $\omega_0$. The barrier top, at $x_b$, has height $E_b$, and there $V\approx E_b-\tfrac12 m\omega_b^2(x-x_b)^2$.
\item The bath has temperature $T$, with $\beta=1/(k_BT)$, and the barrier is high: $\beta E_b\gg1$.
\item Collisions are instantaneous and form a Poisson process of rate $\gamma$. Between them the particle obeys Newton's equation.
\item A particle that has crossed the top and descended the far side is counted as product and removed.
\end{enumerate}

Two collision rules will be used. In the \emph{BGK rule} a collision keeps the position and redraws the velocity from the Maxwell distribution
\begin{equation}
\varphi(v)=\sqrt{\frac{\beta m}{2\pi}}\;e^{-\beta mv^2/2}.
\end{equation}
In the \emph{strong-collision rule} a collision redraws position and velocity together from the canonical distribution of the harmonic well. The first rule will serve for frequent collisions, the second for rare ones.

\subsection*{Step 1: a yardstick}

Suppose that the well and the barrier top are in equilibrium and that no particle recrosses the top. The rate is then the one-way flux at the top divided by the well population.

\textbf{Predict:} will the mass survive in the answer?

The density at the top is $e^{-\beta E_b}$ times that at the bottom. The high barrier lets the well integral be taken over the whole parabola:
\begin{equation}
k_{\rm TST}=\frac{e^{-\beta E_b}\int_0^\infty v\,\varphi(v)\,dv}{\int_{-\infty}^{\infty}e^{-\beta m\omega_0^2x^2/2}\,dx}
=\frac{(2\pi\beta m)^{-1/2}\,e^{-\beta E_b}}{\left(2\pi/\beta m\omega_0^2\right)^{1/2}}
=\frac{\omega_0}{2\pi}\,e^{-\beta E_b}.
\label{tst}
\end{equation}
The mass cancels. From here on, rates are stated through the transmission factor $\kappa=k/k_{\rm TST}$.

\subsection*{Step 2: frequent collisions}

Under the BGK rule the phase-space density $f(x,v)$ loses particles at rate $\gamma f$ and regains them with Maxwellian velocities. With $n(x)=\int f\,dv$, the steady state obeys
\begin{equation}
\mathcal L f\equiv v\,\frac{\partial f}{\partial x}-\frac{V'}{m}\frac{\partial f}{\partial v}=\gamma\,(n\varphi-f),
\qquad\text{so}\qquad f=n\varphi-\frac1\gamma\,\mathcal L f .
\label{bgk}
\end{equation}

\textbf{Predict:} if $\gamma$ is large, what should be inserted for $f$ on the right?

The leading term, $f\approx n\varphi$. Near the top the thermal length is $(\beta m\omega_b^2)^{-1/2}$ and the thermal speed is $(\beta m)^{-1/2}$. Their ratio makes $\mathcal L$ of order $\omega_b$, so the condition is $\gamma\gg\omega_b$. Since $\partial\varphi/\partial v=-\beta mv\,\varphi$,
\begin{equation}
f=n\varphi-\frac{v\varphi}{\gamma}\left(n'+\beta V'n\right)+O(\gamma^{-2}).
\end{equation}
The first term is even in $v$ and carries no current. The second one does. With $\int v^2\varphi\,dv=k_BT/m$,
\begin{equation}
j=\int v f\,dv=-D\left(n'+\beta V'n\right),\qquad D=\frac{k_BT}{m\gamma}.
\label{diff}
\end{equation}
Frequent collisions have turned flight into diffusion.

\textbf{Predict:} $j$ is constant across the barrier. Which factor turns the bracket into a single derivative?

The factor is $e^{\beta V}$, because $n'+\beta V'n=e^{-\beta V}(ne^{\beta V})'$. Multiply \eqref{diff} by $e^{\beta V}$ and integrate from the well to the far side. In the well $ne^{\beta V}$ equals the constant $n_0$. On the far side it vanishes, since products are removed. Hence
\begin{equation}
j\int e^{\beta V}dx=D\,n_0 .
\end{equation}
The integral is dominated by the top, and the well population by the bottom:
\begin{equation}
\int e^{\beta V}dx=e^{\beta E_b}\sqrt{\frac{2\pi}{\beta m\omega_b^2}},\qquad
N=n_0\sqrt{\frac{2\pi}{\beta m\omega_0^2}} .
\end{equation}
Dividing the current by the population gives
\begin{equation}
k=\frac jN=D\,\frac{\beta m\,\omega_0\omega_b}{2\pi}\,e^{-\beta E_b}
=\frac{\omega_b}{\gamma}\,\frac{\omega_0}{2\pi}\,e^{-\beta E_b},
\qquad \kappa=\frac{\omega_b}{\gamma}.
\label{high}
\end{equation}

\subsection*{Step 3: rare collisions}

Now let $\gamma\to0$ and use the strong-collision rule. Between collisions the energy $E$ is conserved, so a particle with $E<E_b$ stays in the well. A particle lifted above $E_b$ passes the top before the next collision, with a probability that tends to one.

\textbf{Predict:} what fraction of collisions lifts the particle above $E_b$?

A harmonic orbit of energy $E$ encloses the phase-space area $2\pi E/\omega_0$. Equal energy steps therefore enclose equal areas, and the normalised energy distribution is $\beta e^{-\beta E}$. We count its tail above $E_b$ with this harmonic form:
\begin{equation}
P(E>E_b)=\int_{E_b}^{\infty}\beta e^{-\beta E}\,dE=e^{-\beta E_b}.
\end{equation}
Successive draws are independent. Selecting each event of a Poisson process with a fixed probability leaves a Poisson process whose rate is multiplied by that probability. So
\begin{equation}
k=\gamma\,e^{-\beta E_b},\qquad \kappa=a\gamma,\qquad a=\frac{2\pi}{\omega_0}.
\label{low}
\end{equation}
The coefficient $a$ is a time: the period of the well.

\subsection*{Step 4: what weak impulses would change}

Replace the strong collisions by Kramers's friction and white noise, with the same decay rate $\gamma$ of the mean velocity:
\begin{equation}
m\,dv=-(V'+m\gamma v)\,dt+\sqrt{2m\gamma k_BT}\,dW .
\end{equation}
It\^o's rule gives the energy change
\begin{equation}
dE=\left(-\gamma mv^2+\gamma k_BT\right)dt+v\sqrt{2m\gamma k_BT}\,dW .
\end{equation}
For small $\gamma$ we may average over an orbit. In a harmonic well the mean of $mv^2$ is $E$. The energy thus drifts at $-\gamma E+\gamma k_BT$ and diffuses with coefficient $\gamma k_BTE$. The flux of its distribution $p(E)$ is
\begin{equation}
J=(-\gamma E+\gamma k_BT)\,p-\frac{d}{dE}\left(\gamma k_BT\,E\,p\right)
=-\gamma k_BT\,E\,e^{-\beta E}\frac{d}{dE}\left(e^{\beta E}p\right).
\end{equation}

\textbf{Predict:} this has the form met in Step 2. What do you do next?

Divide by the prefactor and integrate from an energy $E_1$ of order $k_BT$, where $p=\beta e^{-\beta E}$ for unit population, up to $E_b$, where $p=0$:
\begin{equation}
J\int_{E_1}^{E_b}\frac{e^{\beta E}}{E}\,dE=\gamma .
\end{equation}
With $u=\beta(E_b-E)$ the integrand becomes $e^{\beta E_b}e^{-u}/(\beta E_b-u)$. For $\beta E_b\gg1$ the integral tends to $e^{\beta E_b}/(\beta E_b)$, and
\begin{equation}
k=\gamma\,\beta E_b\,e^{-\beta E_b}.
\label{kramers}
\end{equation}
The strong-collision rate \eqref{low} lacks the factor $\beta E_b$. At equal $\gamma$, the two kinds of bath share the exponential but not the prefactor.

\subsection*{Step 5: joining the limits}

We have $\kappa=a\gamma$ for rare collisions, $\kappa=\omega_b/\gamma$ for frequent ones, and $\kappa=1$ when the well is in equilibrium and the top is crossed without return.

\textbf{Predict:} how can three bottlenecks be combined so that the slowest one governs?

Add their times. The interpolation of Skinner--Wolynes type sets $1/k$ equal to the sum of the three reciprocal rates. Multiplication by $k_{\rm TST}$ gives
\begin{equation}
\boxed{\;\frac1\kappa=\frac1{a\gamma}+1+\frac{\gamma}{\omega_b}\;}
\label{pade}
\end{equation}
This is a construction that joins limits of two collision rules; it is not a solution of \eqref{bgk}. Check it against what it was built from:
\begin{itemize}
\item As $\gamma\to0$ the first term dominates and $\kappa/(a\gamma)\to1$.
\item As $\gamma\to\infty$ the last term dominates and $\kappa\gamma/\omega_b\to1$.
\item If $1/a\ll\gamma\ll\omega_b$, both outer terms are small and $\kappa\to1$.
\end{itemize}

\subsection*{Step 6: the peak}

\textbf{Predict:} one outer term falls with $\gamma$ and the other rises. Where is their sum smallest?

Complete the square:
\begin{equation}
\frac1\kappa=1+\frac{2}{\sqrt{a\omega_b}}+\left(\sqrt{\frac{\gamma}{\omega_b}}-\frac1{\sqrt{a\gamma}}\right)^{2}.
\end{equation}
The bracket increases with $\gamma$ and passes through zero once. Its square therefore falls, vanishes and rises, so $\kappa$ has a single maximum:
\begin{equation}
\gamma_*=\sqrt{\frac{\omega_b}{a}}=\sqrt{\frac{\omega_0\omega_b}{2\pi}},\qquad
\kappa_*=\frac1{1+2/\sqrt{a\omega_b}} .
\label{peak}
\end{equation}
The two outer terms are equal there. Since $\kappa_*<1$, the interpolated rate stays below $k_{\rm TST}$ at every $\gamma$. It approaches $k_{\rm TST}$ at the peak if $a\omega_b\to\infty$.

\subsection*{Step 7: cyclohexane inversion in ethane}

Let the particle represent the ring-inversion coordinate of cyclohexane, and let ethane supply the collisions at 320 K. The model has these assumed parameters: $\omega_0=$ 20 ps$^{-1}$, $\omega_b=$ 10 ps$^{-1}$ and $E_b=$ 0.45 eV. The collision rate is assumed proportional to the number density $\rho$ of ethane, $\gamma=c\rho$, with an assumed $c=$ 2 nm$^3$\,ps$^{-1}$. Four densities are prescribed.

Here $\beta E_b=$ 16.3, and \eqref{tst} gives $k_{\rm TST}=$ 260 ms$^{-1}$.

\textbf{Predict:} will the highest density give the fastest inversion?

Locate the peak first. Equation \eqref{peak} gives $\gamma_*=$ 5.64 ps$^{-1}$, hence a density $\rho_*=\gamma_*/c=$ 2.82 nm$^{-3}$, with $\kappa_*=$ 0.470. This density lies between the last two prescribed ones. Equation \eqref{pade} then gives the following table.

\begin{center}
\begin{tabular}{cccc}
$\rho$ (nm$^{-3}$) & $\gamma$ (ps$^{-1}$) & $\kappa$ & $k$ (ms$^{-1}$)\\ \hline
0.01 & 0.02 & 0.0062 & 1.63\\
0.1 & 0.20 & 0.0590 & 15.4\\
1 & 2.00 & 0.3582 & 93.3\\
6 & 12.00 & 0.4056 & 106
\end{tabular}
\end{center}

The model's fastest inversion, $k=$ 122 ms$^{-1}$, occurs at $\rho_*$, below the highest prescribed density. Below $\rho_*$ activation costs more time than diffusion over the top; beyond $\rho_*$ it costs less.

\textbf{Predict:} where would the peak move if the impulses were weak?

Let the weak impulses give the mean velocity the same decay rate $\gamma=c\rho$ as the strong collisions do. By \eqref{kramers}, $a$ is then replaced by $a\beta E_b$ in \eqref{pade}. The peak density falls by the factor $\sqrt{\beta E_b}$, to 0.698 nm$^{-3}$, and the peak transmission rises to 0.782. Within the model, the kind of bath therefore shifts the turnover even when the barrier and the decay rate of the mean velocity at each density stay the same.